**O-lattice equation and pure-misfit spacing**

For crystals related by x₂ = A x₁ + t, points with equal cell coordinates satisfy (I − A⁻¹)x = b − A⁻¹t, where b is a lattice vector of crystal 1. For parallel square nets with repeats b₁ and b₂ = (1+f)b₁, their spacing is D = b₁b₂/|b₂ − b₁|. The program asserts that O-points found by a numerical search on the definition agree with the equation for an oblique lattice with rotation, shear and translation. It also tests D against a Fourier analysis of registry and a count of lattice rows, and the twist formulas against reciprocal-lattice beats. Further assertions cover uniaxial misfit and the dependence of the O-lattice on the choice of A. For GaSb on GaAs(001), with rough lattice parameters, the output gives D = 5.42 nm and the shifts due to rounding, residual strain, heating, twist and 60-degree dislocations. A model elastic chain keeps a period close to D on a weakly corrugated substrate; on a strongly corrugated one the coherent state has lower energy than every line spacing tried.

## Numerical verification

```python
"""
O-lattice of two crystals related by x2 = A x1 + t.

Result under test: points with equal internal cell coordinates in both
crystals satisfy (I - inv(A)) x = b - inv(A) t, b a lattice vector of
crystal 1.  For parallel square nets of repeats b1 and b2 = (1+f) b1 the
spacing of these O-points is D = b1 b2 / |b2 - b1| = b2 / |f|.

Symbols: S = basis of crystal 1 (columns), A = linear part of the map,
t = translation, T = I - inv(A), f = misfit, D = O-point spacing.
Lengths of the worked example are in nm.
"""
import numpy as np
from scipy.optimize import fsolve, minimize, minimize_scalar

I2 = np.eye(2)


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def registry_error(x, S, A, t):
    """Sines that vanish only if internal coordinates agree modulo 1."""
    inner1 = np.linalg.solve(S, x)
    inner2 = np.linalg.solve(A @ S, x - t)
    return np.sin(np.pi * (inner1 - inner2))


# ---- General map: search on the definition against the equation ----
S = np.array([[1.0, 0.3], [0.0, 0.9]])
A = rotation(np.radians(5.0)) @ np.array([[1.07, 0.02], [0.0, 1.05]])
t = np.array([0.2, -0.1])
T = I2 - np.linalg.inv(A)

found = []
for gx in np.arange(-25, 25.1, 0.5):
    for gy in np.arange(-25, 25.1, 0.5):
        start = np.array([gx, gy])
        if np.sum(registry_error(start, S, A, t) ** 2) < 0.1:
            root = fsolve(registry_error, start, args=(S, A, t), xtol=1e-12)
            assert np.max(np.abs(registry_error(root, S, A, t))) < 1e-8
            if all(np.linalg.norm(root - p) > 1e-5 for p in found):
                found.append(root)
found = np.array(found)

shift = np.linalg.solve(A, t)
predicted = np.array([np.linalg.solve(T, S @ np.array([m, n]) - shift)
                      for m in range(-12, 13) for n in range(-12, 13)])
inside = predicted[np.max(np.abs(predicted), axis=1) < 20]
gap_found = max(np.min(np.linalg.norm(predicted - p, axis=1)) for p in found)
gap_pred = max(np.min(np.linalg.norm(found - p, axis=1)) for p in inside)
assert len(inside) > 5
assert gap_found < 1e-6 and gap_pred < 1e-6
fixed_point = np.linalg.solve(I2 - A, t)
assert np.min(np.linalg.norm(found - fixed_point, axis=1)) < 1e-6
general_area = abs(np.linalg.det(S) / np.linalg.det(T))

# ---- Worked example: rough cubic lattice parameters in nm ----
a_sub, a_film = 0.565, 0.610
b1, b2 = a_sub / np.sqrt(2), a_film / np.sqrt(2)
f = b2 / b1 - 1


def spacing(sub, film):
    return sub * film / abs(film - sub)


D = spacing(b1, b2)
T_misfit = I2 - np.linalg.inv((1 + f) * I2)
x_first = np.linalg.solve(T_misfit, np.array([b1, 0.0]))
assert np.allclose(x_first, [D, 0.0], atol=1e-10)

# Period of the registry pattern sampled at the film sites
sites = b2 * np.arange(4096)
signal = np.cos(2 * np.pi * sites / b1) * np.hanning(len(sites))
spectrum = np.abs(np.fft.rfft(signal))
freqs = np.fft.rfftfreq(len(sites), d=b2)
peak, bin_width = freqs[np.argmax(spectrum)], freqs[1]
fit = minimize_scalar(
    lambda q: -abs(np.sum(signal * np.exp(-2j * np.pi * q * sites))),
    bounds=(peak - bin_width, peak + bin_width), method="bounded",
    options={"xatol": 1e-10})
D_fourier = 1 / fit.x
assert abs(D_fourier / D - 1) < 1e-4

# Extra substrate rows counted over a long interface
length = 10000.0
rows_sub = len(np.arange(0, length, b1))
rows_film = len(np.arange(0, length, b2))
extra_rows = rows_sub - rows_film
assert abs(extra_rows - length / D) < 2

# ---- Singular map: misfit along x only ----
A_uni = np.diag([1 + f, 1.0])
S_sq = b1 * I2
assert np.linalg.matrix_rank(I2 - np.linalg.inv(A_uni)) == 1
for height in (0.0, 0.137, 2.71):
    err = registry_error(np.array([D, height]), S_sq, A_uni, np.zeros(2))
    assert np.max(np.abs(err)) < 1e-9
t_bad = np.array([0.0, 0.3 * b1])
least_error = min(
    np.linalg.norm(registry_error(np.array([px, py]), S_sq, A_uni, t_bad))
    for px in np.linspace(0, D, 41) for py in np.linspace(0, b1, 11))
assert least_error > 0.5

# ---- Same film lattice, other choice of map: added quarter turn ----
quarter = np.array([[0.0, -1.0], [1.0, 0.0]])
A_turn = (1 + f) * quarter
labels = [np.array([m, n]) for m in range(-4, 5) for n in range(-4, 5)]
net_plain = {tuple(np.round((1 + f) * b1 * n, 8)) for n in labels}
net_turn = {tuple(np.round(A_turn @ (b1 * n), 8)) for n in labels}
assert net_plain == net_turn
x_turn = np.linalg.solve(I2 - np.linalg.inv(A_turn), np.array([b1, 0.0]))
D_turn = np.linalg.norm(x_turn)
assert D_turn < b1

# ---- Twist added to misfit, checked by reciprocal-lattice beats ----
theta = np.radians(0.5)
D_twist = b2 / np.sqrt(f**2 + 2 * (1 + f) * (1 - np.cos(theta)))
net_turn_angle = -np.arctan2(np.sin(theta), 1 + f - np.cos(theta))
beat = np.array([1 / b1, 0.0]) - rotation(theta) @ np.array([1 / b2, 0.0])
assert abs(D_twist * np.linalg.norm(beat) - 1) < 1e-10
assert abs(np.arctan2(beat[1], beat[0]) - net_turn_angle) < 1e-10
x_tw = np.linalg.solve(I2 - np.linalg.inv((1 + f) * rotation(theta)),
                       np.array([b1, 0.0]))
assert abs(np.linalg.norm(x_tw) / D_twist - 1) < 1e-10
assert abs(np.arctan2(x_tw[1], x_tw[0]) - net_turn_angle) < 1e-10

# ---- Other neglected effects, for the example's numbers ----
half_digit = 0.0005
D_low = spacing((a_sub - half_digit) / np.sqrt(2),
                (a_film + half_digit) / np.sqrt(2))
D_high = spacing((a_sub + half_digit) / np.sqrt(2),
                 (a_film - half_digit) / np.sqrt(2))
unrelaxed = 0.05
D_strained = spacing(b1, b1 * (1 + (1 - unrelaxed) * f))
alpha_sub, alpha_film, heating = 6e-6, 8e-6, 500.0
D_hot = spacing(b1 * (1 + alpha_sub * heating),
                b2 * (1 + alpha_film * heating))
line = np.array([1, -1, 0]) / np.sqrt(2)
across = np.array([1, 1, 0]) / np.sqrt(2)
burgers_60 = np.array([1, 0, 1]) / 2
size_60 = np.linalg.norm(burgers_60)
line_angle = np.degrees(np.arccos(burgers_60 @ line / size_60))
useful_part = burgers_60 @ across / size_60
assert abs(line_angle - 60) < 1e-9
D_60 = useful_part * D

# ---- Relaxation: elastic chain on a sinusoidal substrate ----
# phase = 2 pi * (offset from registry) / b1; energies in spring units;
# one misfit line per periodic cell of N film atoms.
delta = 2 * np.pi * f


def chain(phases, corrugation):
    steps = np.diff(np.append(phases, phases[0] + 2 * np.pi))
    stretch = steps - delta
    energy = (0.5 * np.sum(stretch**2)
              + corrugation * np.sum(1 - np.cos(phases)))
    gradient = (np.roll(stretch, 1) - stretch
                + corrugation * np.sin(phases))
    return energy, gradient


def relax(N, corrugation):
    start = 2 * np.pi * (np.arange(N) + 0.3) / N
    res = minimize(chain, start, args=(corrugation,), jac=True,
                   method="BFGS", options={"gtol": 1e-7, "maxiter": 2000})
    assert np.max(np.abs(chain(res.x, corrugation)[1])) < 1e-4
    return res.fun / N, res.x


weak, strong = 0.05, 0.5
coherent_energy = delta**2 / 2
sizes = range(8, 41)
weak_runs = {N: relax(N, weak) for N in sizes}
strong_energies = {N: relax(N, strong)[0] for N in sizes}
best_N = min(sizes, key=lambda N: weak_runs[N][0])
weak_energy, phases = weak_runs[best_N]
assert abs(best_N - 1 / f) <= 1
assert weak_energy < coherent_energy
assert min(strong_energies.values()) > coherent_energy
closed = np.append(phases, phases[0] + 2 * np.pi)
steps = np.diff(closed)
middle = (closed[1:] + closed[:-1]) / 2
assert np.cos(middle[np.argmax(steps)]) < -0.8
assert np.cos(middle[np.argmin(steps)]) > 0.8
step_ratio = steps.max() / steps.min()
mean_registry = np.mean(np.cos(phases))
assert mean_registry > 0.03


def change(value):
    return 100 * (value / D - 1)


print("GENERAL MAP (lengths in units of first lattice vector)")
print(f"O-points found by search: {len(found)}")
print(f"O-points predicted in inner window: {len(inside)}")
print(f"largest search-equation distance: {max(gap_found, gap_pred):.1e}")
print(f"fixed point: ({fixed_point[0]:.4f}, {fixed_point[1]:.4f})")
print(f"O-cell area: {general_area:.2f}")
print("GaSb ON GaAs(001), ROUGH LATTICE PARAMETERS")
print(f"substrate cubic parameter: {a_sub:.3f} nm")
print(f"film cubic parameter: {a_film:.3f} nm")
print(f"substrate repeat b1: {b1:.4f} nm")
print(f"film repeat b2: {b2:.4f} nm")
print(f"misfit f: {100 * f:.3f} %")
print(f"T = f/(1+f): {T_misfit[0, 0]:.5f}")
print(f"O-spacing D: {D:.3f} nm = {10 * D:.2f} angstrom")
print(f"D from Fourier analysis: {D_fourier:.3f} nm")
print(f"film repeats in D: {D / b2:.3f}")
print(f"substrate repeats in D: {D / b1:.3f}")
print(f"line density 1/D: {1000 / D:.1f} per micrometre")
print(f"counted length: {length / 1000:.0f} micrometre")
print(f"extra substrate rows counted: {extra_rows}")
print(f"extra rows predicted, length/D: {length / D:.2f}")
print(f"O-spacing if a quarter turn is added to A: {D_turn:.4f} nm")
print(f"uniaxial map, bad shift, least error norm: {least_error:.3f}")
print("EFFECTS LEFT OUT OF THE IDEAL SPACING")
print(f"rounding, lowest D: {D_low:.3f} nm ({change(D_low):+.1f} %)")
print(f"rounding, highest D: {D_high:.3f} nm ({change(D_high):+.1f} %)")
print(f"misfit left unrelaxed: {100 * unrelaxed:.0f} %")
print(f"D with that strain: {D_strained:.3f} nm ({change(D_strained):+.1f} %)")
print(f"rough expansion, substrate: {alpha_sub:.0e} per K")
print(f"rough expansion, film: {alpha_film:.0e} per K")
print(f"heating: {heating:.0f} K")
print(f"D when hot: {D_hot:.3f} nm ({change(D_hot):+.1f} %)")
print(f"twist: {np.degrees(theta):.2f} degrees")
print(f"D with twist: {D_twist:.3f} nm ({change(D_twist):+.2f} %)")
print(f"turn of O-net: {np.degrees(net_turn_angle):.2f} degrees")
print(f"useful Burgers fraction, 60-degree line: {useful_part:.3f}")
print(f"spacing of 60-degree lines: {D_60:.3f} nm")
print("RELAXED CHAIN (energies per atom in spring units)")
print(f"weak and strong corrugation: {weak}, {strong}")
print(f"coherent energy: {coherent_energy:.5f}")
print(f"weak: best film atoms per line: {best_N}")
print(f"weak: energy at best period: {weak_energy:.5f}")
print(f"weak: largest/smallest phase step: {step_ratio:.3f}")
print(f"weak: mean cosine of phase: {mean_registry:.3f}")
print(f"strong: lowest energy with lines: {min(strong_energies.values()):.5f}")
print(f"strong: film atoms per line tried: {min(sizes)} to {max(sizes)}")
print("done: every assertion held")
```

Running it gives:

```
GENERAL MAP (lengths in units of first lattice vector)
O-points found by search: 28
O-points predicted in inner window: 15
largest search-equation distance: 4.1e-14
fixed point: (-0.2433, 2.5696)
O-cell area: 102.93
GaSb ON GaAs(001), ROUGH LATTICE PARAMETERS
substrate cubic parameter: 0.565 nm
film cubic parameter: 0.610 nm
substrate repeat b1: 0.3995 nm
film repeat b2: 0.4313 nm
misfit f: 7.965 %
T = f/(1+f): 0.07377
O-spacing D: 5.416 nm = 54.16 angstrom
D from Fourier analysis: 5.416 nm
film repeats in D: 12.556
substrate repeats in D: 13.556
line density 1/D: 184.6 per micrometre
counted length: 10 micrometre
extra substrate rows counted: 1847
extra rows predicted, length/D: 1846.50
O-spacing if a quarter turn is added to A: 0.2931 nm
uniaxial map, bad shift, least error norm: 0.809
EFFECTS LEFT OUT OF THE IDEAL SPACING
rounding, lowest D: 5.298 nm (-2.2 %)
rounding, highest D: 5.539 nm (+2.3 %)
misfit left unrelaxed: 5 %
D with that strain: 5.680 nm (+4.9 %)
rough expansion, substrate: 6e-06 per K
rough expansion, film: 8e-06 per K
heating: 500 K
D when hot: 5.365 nm (-0.9 %)
twist: 0.50 degrees
D with twist: 5.381 nm (-0.64 %)
turn of O-net: -6.25 degrees
useful Burgers fraction, 60-degree line: 0.500
spacing of 60-degree lines: 2.708 nm
RELAXED CHAIN (energies per atom in spring units)
weak and strong corrugation: 0.05, 0.5
coherent energy: 0.12522
weak: best film atoms per line: 13
weak: energy at best period: 0.04744
weak: largest/smallest phase step: 1.531
weak: mean cosine of phase: 0.107
strong: lowest energy with lines: 0.18701
strong: film atoms per line tried: 8 to 40
done: every assertion held
```
